# Why the Landau-fan intercept is not the Berry phase alone: test program

```python
"""
Landau-fan intercept of a massive Dirac valley.
Result under test: with n = F/B + delta (n = level centred on the Fermi level,
F = hbar*S0/(2 pi e), S0 = zero-field Fermi area), Berry phase and orbital
moment together give delta = 0 at every doping when the mass is constant
and alpha vanishes, so that the bands are symmetric about mid-gap.
The spin moment adds -s*g*m_c/(4 m_e); a k-dependent mass also spoils it.
H = hv*(tau*kx*sx + ky*sy) + (DELTA + beta*k^2)*sz + alpha*k^2
tau: valley (+1/-1), hv: hbar*velocity (eV nm), DELTA: half gap (eV),
k: wave number (1/nm), l2: squared magnetic length (nm^2), charge -e, B along +z.
"""
import numpy as np
from scipy.constants import e, hbar, m_e, k as k_B, physical_constants
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

VELOCITY = 1.0e6                       # m/s, rough value for graphene
DELTA = 0.025                          # eV, half of a rough 50 meV gap
LATTICE = 0.246                        # nm, graphene lattice constant
TEMPERATURE = 2.0                      # K
G_SPIN = 2.0
hv = hbar * VELOCITY / e * 1e9
mu_B = physical_constants["Bohr magneton in eV/T"][0]
kT = k_B * TEMPERATURE / e
densities = np.array([1e11, 3e11, 1e12])        # cm^-2, four flavours
k_fermi = np.sqrt(np.pi * densities * 1e-14)    # 1/nm
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])
ID = np.eye(2)


def l_squared(B):
    return hbar / (e * B) * 1e18


def frequency(k):
    """Oscillation frequency in tesla of a circular Fermi line."""
    return hbar * k**2 * 1e18 / (2 * e)


def band(k2, beta=0.0, alpha=0.0):
    return alpha * k2 + np.sqrt((DELTA + beta * k2)**2 + hv**2 * k2)


def orbit_phases(k, tau, beta=0.0, alpha=0.0, steps=2000):
    """Berry phase (Wilson loop) and orbital-moment phase from Bloch spinors."""
    angle = 2 * np.pi * np.arange(steps) / steps
    kx = (k * np.cos(angle))[:, None, None]
    ky = (k * np.sin(angle))[:, None, None]
    H = (hv * (tau * kx * SX + ky * SY) + (DELTA + beta * k**2) * SZ
         + alpha * k**2 * ID)
    dHx = tau * hv * SX + 2 * kx * (beta * SZ + alpha * ID)
    dHy = hv * SY + 2 * ky * (beta * SZ + alpha * ID)
    energy, vec = np.linalg.eigh(H)
    low, up = vec[:, :, 0], vec[:, :, 1]
    links = np.sum(up.conj() * np.roll(up, -1, axis=0), axis=1)
    berry = -np.angle(np.prod(links))

    def element(a, op, b):
        return np.einsum("ti,tij,tj->t", a.conj(), op, b)

    # orbital moment times hbar/e, in eV nm^2
    moment = -np.imag(element(up, dHx, low) * element(low, dHy, up))
    moment = moment / (energy[:, 1] - energy[:, 0])
    speed = np.hypot(element(up, dHx, up).real, element(up, dHy, up).real)
    return berry, np.sum(moment / speed) * k * 2 * np.pi / steps


def conduction_levels(l2, tau, beta=0.0, alpha=0.0, size=230):
    """Landau levels from the ladder matrix; entry n is level n."""
    lower = np.zeros((size, size + 1))
    j = np.arange(size)
    lower[j, j + 1] = np.sqrt(j + 1)
    block = hv * np.sqrt(2 / l2) * (lower if tau > 0 else -lower.T)
    kin_up = (2 * np.arange(block.shape[0]) + 1) / l2
    kin_dn = (2 * np.arange(block.shape[1]) + 1) / l2
    H = np.block([[np.diag(DELTA + (alpha + beta) * kin_up), block],
                  [block.T, np.diag(-DELTA + (alpha - beta) * kin_dn)]])
    values = np.linalg.eigvalsh(H)
    values = values[values > 0]
    return np.concatenate([[np.nan], values]) if tau > 0 else values


def exact_intercept(k, tau, beta=0.0, alpha=0.0, spin=0, n=200):
    """n - F/B when level n sits on the Fermi level, from exact levels."""
    l2 = 2 * n / k**2
    B = hbar * 1e18 / (e * l2)
    E = conduction_levels(l2, tau, beta, alpha)[n] + spin * G_SPIN * mu_B * B / 2
    k2 = brentq(lambda q: band(q, beta, alpha) - E, 0.5 * k**2, 1.5 * k**2,
                xtol=1e-15, rtol=1e-13)
    return n - k2 * l2 / 2


def semiclassical_intercept(k, tau, beta=0.0, alpha=0.0):
    return tau / 2 + sum(orbit_phases(k, tau, beta, alpha)) / (2 * np.pi)


# ---- phases from spinors against closed forms, and exact levels ----
E_fermi = band(k_fermi**2)
mass_ratio = E_fermi * e / (VELOCITY**2 * m_e)
berry_plus, orbital_plus, berry_only = [], [], []
for k, E in zip(k_fermi, E_fermi):
    for tau in (1, -1):
        berry, orbital = orbit_phases(k, tau)
        assert abs(berry + tau * np.pi * (1 - DELTA / E)) < 1e-4
        assert abs(orbital + tau * np.pi * DELTA / E) < 1e-6
        exact = exact_intercept(k, tau)
        assert abs(exact) < 1e-7
        assert abs(semiclassical_intercept(k, tau) - exact) < 1e-4
        naive = tau / 2 + berry / (2 * np.pi)
        assert abs(naive - exact) > 0.05        # Berry phase alone fails
        if tau == 1:
            berry_plus.append(berry / np.pi)
            orbital_plus.append(orbital / np.pi)
            berry_only.append(naive)

# ---- k-dependent mass and scalar term: the zero intercept is lost ----
BETA = 0.5                                       # eV nm^2, round model value
beta_intercepts = []
for k in k_fermi:
    for tau in (1, -1):
        exact = exact_intercept(k, tau, beta=BETA)
        assert abs(exact - semiclassical_intercept(k, tau, beta=BETA)) < 1e-3
        step = 1e-4 * k**2
        slope = (band(k**2 + step, BETA) - band(k**2 - step, BETA)) / (2 * step)
        assert abs(exact - tau * BETA / (2 * slope)) < 1e-3
        if tau == 1:
            beta_intercepts.append(exact)
    k1, k2 = 0.99 * k, 1.01 * k
    E1, E2 = band(k1**2, BETA), band(k2**2, BETA)
    derivative = (E2 * orbit_phases(k2, 1, BETA)[0]
                  - E1 * orbit_phases(k1, 1, BETA)[0]) / (E2 - E1)
    assert abs(derivative - sum(orbit_phases(k, 1, BETA))) < 2e-3
assert np.ptp(beta_intercepts) > 0.05
strong_alpha = exact_intercept(k_fermi[0], 1, alpha=0.3)
assert abs(strong_alpha) > 0.01
assert abs(strong_alpha
           - semiclassical_intercept(k_fermi[0], 1, alpha=0.3)) < 1e-3

# ---- spin moment: intercept of one spin, amplitude of both ----
spin_intercepts = np.array([exact_intercept(k, 1, spin=1) for k in k_fermi])
assert np.allclose(spin_intercepts, -G_SPIN * mass_ratio / 4, rtol=0.01)


def first_harmonic(g, k, width=1.5e-4):
    """cos(2 pi F/B) component of the broadened density of states."""
    x = np.linspace(40, 60, 4000, endpoint=False)
    B = frequency(k) / x
    levels = np.sqrt(DELTA**2 + 2 * hv**2 * np.arange(1, 121)
                     / l_squared(B)[:, None])
    dos = np.zeros_like(x)
    for s in (1, -1):
        gap = band(k**2) - levels - s * g * mu_B * B[:, None] / 2
        dos += B * np.exp(-gap**2 / (2 * width**2)).sum(axis=1)
    return np.mean((dos - dos.mean()) * np.cos(2 * np.pi * x))


G_TEST = 100.0                                   # large, so the sign flips
spin_ratio = first_harmonic(G_TEST, k_fermi[1]) / first_harmonic(0, k_fermi[1])
spin_formula = np.cos(np.pi * G_TEST * mass_ratio[1] / 2)
assert spin_formula < -0.1 and abs(spin_ratio - spin_formula) < 0.02


# ---- fixed density of conduction electrons: in both valleys or all in one ----
def half_filling_position(valleys, k):
    """F/B in [3.75, 4.75) where the level at the Fermi energy is half full."""
    grid = np.arange(375, 475) / 100
    smear = []
    for x in grid:
        n = np.arange(0, 41)
        ladder = np.sqrt(DELTA**2 + 2 * hv**2 * n / l_squared(frequency(k) / x))
        levels = np.concatenate([ladder[1:] if t > 0 else ladder
                                 for t in valleys])
        mu = brentq(lambda m: expit((m - levels) / kT).sum()
                    - len(valleys) * x, 0.0, ladder[-1])
        f = expit((mu - levels) / kT)
        smear.append(np.sum(f * (1 - f)))
    return grid[int(np.argmax(smear))]


pair_position = half_filling_position((1, -1), k_fermi[1])
single_position = half_filling_position((1,), k_fermi[1])
assert abs(pair_position - 4.0) < 0.011
assert abs(single_position - 4.5) < 0.011

# ---- honeycomb lattice in a field: an independent fan ----
hopping = 2 * hv / (np.sqrt(3) * LATTICE)


def honeycomb_chain(n, B, valley, margin):
    """Strip around one guiding centre: a tridiagonal matrix."""
    l2 = l_squared(B)
    row = np.sqrt(3) * LATTICE / 2
    half_width = (np.sqrt(2 * n + 1) + margin) * np.sqrt(l2)
    cells = int(2 * half_width / row)
    x = (np.arange(cells) - (cells - 1) / 2) * row
    theta = valley * np.pi / 3 + LATTICE * x / (2 * l2)
    off = np.full(2 * cells - 1, hopping)
    off[0::2] = 2 * hopping * np.cos(theta)
    return np.tile([DELTA, -DELTA], cells), off, x, cells


def honeycomb_level(n, B, margin):
    diag, off, _, cells = honeycomb_chain(n, B, 1, margin)
    return eigh_tridiagonal(diag, off, eigvals_only=True, select="i",
                            select_range=(cells + n, cells + n))[0]


def honeycomb_fan(k, margin=7.0):
    index = np.arange(2, 7)
    E, F = band(k**2), frequency(k)
    fields = [brentq(lambda B: honeycomb_level(n, B, margin) - E,
                     0.97 * F / n, 1.03 * F / n, xtol=1e-9, rtol=1e-9)
              for n in index]
    slope, intercept = np.polyfit(1 / np.array(fields), index, 1)
    return slope, intercept


fans = np.array([honeycomb_fan(k) for k in k_fermi])
assert np.all(np.abs(fans[:, 1]) < 3e-3)
assert np.allclose(fans[:, 0], frequency(k_fermi), rtol=0.01)
width_shift = abs(honeycomb_fan(k_fermi[2], margin=9.0)[1] - fans[2, 1])
assert width_shift < 1e-4

unpaired = []
for valley in (1, -1):
    diag, off, x, cells = honeycomb_chain(0, 2.0, valley, 7.0)
    w, V = eigh_tridiagonal(diag, off, select="i",
                            select_range=(cells - 1, cells))
    inside = np.repeat(np.abs(x) < 4 * np.sqrt(l_squared(2.0)), 2)
    unpaired.append(w[int(np.argmax((V[inside]**2).sum(axis=0)))])
assert abs(unpaired[0] + unpaired[1]) < 1e-6
assert abs(abs(unpaired[0]) - DELTA) < 1e-6

# ---- size of neglected effects ----
SECOND_HOPPING = 0.3                             # eV, rough upper value
alpha_graphene = 0.75 * LATTICE**2 * SECOND_HOPPING
alpha_shift = [exact_intercept(k, 1, alpha=alpha_graphene) for k in k_fermi]
mass_fall = [exact_intercept(k, 1, beta=-0.1 * DELTA / k**2) for k in k_fermi]
MOIRE_PERIOD, MOIRE_POTENTIAL = 14.0, 0.010      # nm, eV, rough values
G_moire = 4 * np.pi / (np.sqrt(3) * MOIRE_PERIOD)
assert k_fermi.max() < G_moire / 2
moire_mixing = (MOIRE_POTENTIAL
                / (band((G_moire - k_fermi)**2) - E_fermi))**2
QUANTUM_TIME = 0.5e-12                           # s, rough value
B_four = frequency(k_fermi) / 4
omega = e * B_four / (mass_ratio * m_e)
spacing = hbar * omega / e
thermal_x = 2 * np.pi**2 * kT / spacing
thermal = thermal_x / np.sinh(thermal_x)
dingle = np.exp(-np.pi / (omega * QUANTUM_TIME))


def row(label, values, fmt="{:.4f}"):
    print(label + ": " + "  ".join(fmt.format(v) for v in np.atleast_1d(values)))


print("Three values in a line belong to the three densities, in order")
row("Velocity (m/s)", VELOCITY, "{:.2e}")
row("Half gap Delta (meV)", DELTA * 1e3, "{:.1f}")
row("hbar*v (eV nm)", hv)
row("Temperature (K)", TEMPERATURE, "{:.1f}")
row("Density (1e11 cm^-2)", densities / 1e11, "{:.0f}")
row("Fermi wave number (1/nm)", k_fermi)
row("Fermi energy from mid-gap (meV)", E_fermi * 1e3, "{:.2f}")
row("Delta/E", DELTA / E_fermi)
row("Cyclotron mass (m_e)", mass_ratio, "{:.5f}")
row("Frequency F (T)", frequency(k_fermi), "{:.3f}")
row("Berry phase, valley + (pi)", berry_plus)
row("Orbital-moment phase, valley + (pi)", orbital_plus)
row("Sum of both (pi)", np.add(berry_plus, orbital_plus))
row("Berry-only intercept, valley + (cycles)", berry_only)
row("Berry-only two-valley factor cos(pi Delta/E)",
    np.cos(np.pi * DELTA / E_fermi))
row("Honeycomb hopping (eV)", hopping, "{:.3f}")
row("Honeycomb-fan intercept, n=2..6 (cycles)", fans[:, 1], "{:.1e}")
row("Honeycomb-fan frequency (T)", fans[:, 0], "{:.3f}")
row("Intercept shift, strip margin 7 to 9 l, last density (cycles)",
    width_shift, "{:.1e}")
row("Unpaired level in the two lattice valleys (meV)",
    np.array(unpaired) * 1e3, "{:.2f}")
row("Spin-up intercept, g=2 (cycles)", spin_intercepts, "{:.5f}")
row("Spin amplitude factor, g=2",
    np.cos(np.pi * G_SPIN * mass_ratio / 2), "{:.5f}")
row("Test g-factor, second density", G_TEST, "{:.0f}")
row("Spin factor at test g: from levels, from formula",
    [spin_ratio, spin_formula])
row("Model beta (eV nm^2)", BETA, "{:.2f}")
row("Intercept with mass Delta+beta k^2, valley + (cycles)", beta_intercepts)
row("Half filling at fixed density, two valleys (F/B)", pair_position, "{:.2f}")
row("Half filling at fixed density, one valley (F/B)", single_position, "{:.2f}")
row("Second-neighbour hopping, rough (eV)", SECOND_HOPPING, "{:.1f}")
row("Intercept from second-neighbour hopping (cycles)", alpha_shift, "{:.1e}")
row("Intercept if mass falls 10% by k_F (quadratic in k), valley + (cycles)", mass_fall)
row("Moire period, rough (nm)", MOIRE_PERIOD, "{:.0f}")
row("Moire potential, rough (meV)", MOIRE_POTENTIAL * 1e3, "{:.0f}")
row("k_F over half moire reciprocal vector", k_fermi / (G_moire / 2), "{:.3f}")
row("Moire mixing weight, single other state", moire_mixing, "{:.1e}")
row("Field at n=4 (T)", B_four, "{:.3f}")
row("Level spacing at n=4 (meV)", spacing * 1e3, "{:.2f}")
row("Thermal factor at n=4", thermal, "{:.3f}")
row("Quantum lifetime, rough (ps)", QUANTUM_TIME * 1e12, "{:.1f}")
row("Disorder (Dingle) factor at n=4", dingle, "{:.3f}")
print("verified")
```

Printed output:

```
Three values in a line belong to the three densities, in order
Velocity (m/s): 1.00e+06
Half gap Delta (meV): 25.0
hbar*v (eV nm): 0.6582
Temperature (K): 2.0
Density (1e11 cm^-2): 1  3  10
Fermi wave number (1/nm): 0.0560  0.0971  0.1772
Fermi energy from mid-gap (meV): 44.57  68.62  119.31
Delta/E: 0.5610  0.3643  0.2095
Cyclotron mass (m_e): 0.00784  0.01207  0.02099
Frequency F (T): 1.034  3.102  10.339
Berry phase, valley + (pi): -0.4390  -0.6357  -0.7905
Orbital-moment phase, valley + (pi): -0.5610  -0.3643  -0.2095
Sum of both (pi): -1.0000  -1.0000  -1.0000
Berry-only intercept, valley + (cycles): 0.2805  0.1822  0.1048
Berry-only two-valley factor cos(pi Delta/E): -0.1904  0.4134  0.7911
Honeycomb hopping (eV): 3.090
Honeycomb-fan intercept, n=2..6 (cycles): 1.5e-10  1.4e-09  1.5e-08
Honeycomb-fan frequency (T): 1.034  3.102  10.342
Intercept shift, strip margin 7 to 9 l, last density (cycles): 2.6e-14
Unpaired level in the two lattice valleys (meV): 25.00  -25.00
Spin-up intercept, g=2 (cycles): -0.00392  -0.00603  -0.01049
Spin amplitude factor, g=2: 0.99970  0.99928  0.99783
Test g-factor, second density: 100
Spin factor at test g: from levels, from formula: -0.3192  -0.3192
Model beta (eV nm^2): 0.50
Intercept with mass Delta+beta k^2, valley + (cycles): 0.0494  0.0761  0.1303
Half filling at fixed density, two valleys (F/B): 4.00
Half filling at fixed density, one valley (F/B): 4.50
Second-neighbour hopping, rough (eV): 0.3
Intercept from second-neighbour hopping (cycles): 7.8e-04  7.8e-04  7.8e-04
Intercept if mass falls 10% by k_F (quadratic in k), valley + (cycles): -0.0865  -0.0427  -0.0220
Moire period, rough (nm): 14
Moire potential, rough (meV): 10
k_F over half moire reciprocal vector: 0.216  0.375  0.684
Moire mixing weight, single other state: 1.5e-03  2.3e-03  8.8e-03
Field at n=4 (T): 0.258  0.775  2.585
Level spacing at n=4 (meV): 3.82  7.44  14.26
Thermal factor at n=4: 0.879  0.966  0.991
Quantum lifetime, rough (ps): 0.5
Disorder (Dingle) factor at n=4: 0.338  0.574  0.748
verified
```
